# Silica Residue of an Evaporating Rinse Drop, with Surface Uptake as Correction

## The decision

Before computing the silica residue of a stray rinse drop, one must decide whether the water analysis is enough. If the wafer surface is inert, the silica in the mark follows from the concentration and volume of the drop. If the surface dissolves even slightly, the wetted area and the drying time enter as well, and cleaner rinse water may no longer help much. The decision hangs on one dimensionless ratio, $\epsilon$, the silica taken from the surface divided by the silica brought by the water.

Let $c_0$ be the initial dissolved-silica concentration, counted as mass of SiO$_2$ per volume, $V_0$ the initial drop volume and $D$ the final watermark diameter. To leading order in $\epsilon$ the silica mass is
$$M_0=c_0V_0 .$$
The diameter does not enter this mass. It converts mass into areal density and thickness. The first correction gives $M=M_0(1+\epsilon)$.

The algebra uses mechanical cgs units. $M$ is the mass of anhydrous silica. Other non-volatile impurities and bound water are not counted.

## Leading order: the silica balance

Let the liquid occupy a region with outward normal $\mathbf n$, whose boundary moves with velocity $\mathbf w$. The silica flux is $\mathbf J=c\mathbf v-D_s\nabla c$, with liquid velocity $\mathbf v$ and silica diffusivity $D_s$. The amount in the liquid changes because $c$ changes inside and because the boundary moves:
$$\frac{d}{dt}\int c\,dV=\int\frac{\partial c}{\partial t}\,dV+\oint c\,\mathbf w\cdot\mathbf n\,dA .$$
Inserting $\partial c/\partial t=-\nabla\cdot\mathbf J$ and using the divergence theorem,
$$\frac{d}{dt}\int c\,dV=-\oint(\mathbf J-c\mathbf w)\cdot\mathbf n\,dA .$$
The integrand is the silica flux relative to the moving boundary. It vanishes at the free surface because silica does not evaporate, and at the wafer if the wafer is inert. Silica that precipitates merely moves from liquid to deposit. The total therefore stays at $c_0V_0$, whatever the flow and the drying history.

For this to be the mass in the final mark, no liquid may be shed and no silica may be left on the track of the receding edge. Such losses must be subtracted.

The mark has area $A=\pi D^2/4$. If the deposit has porosity $p$ and its solid has density $\rho_s$, the bulk density is $\rho_b=(1-p)\rho_s$, and
$$h_0=\frac{M_0}{\rho_bA}=\frac{4c_0V_0}{\pi D^2\rho_b}.$$

**Example.** Take $c_0=100$ µg/L, $V_0=0.10$ µL and $D=80$ µm. Then
$$M_0=(100\times10^{-6}\ \text{g/L})(0.10\times10^{-6}\ \text{L})=10^{-11}\ \text{g}=10\ \text{pg}.$$
With $\rho_s=2.20$ g/cm³ and $p=0.30$, $\rho_b=1.54$ g/cm³. The area is 5027 µm², or $5.027\times10^{-5}$ cm², so
$$h_0=\frac{10^{-11}}{1.54\times5.027\times10^{-5}}\ \text{cm}=1.29\ \text{nm}.$$
The areal density is 0.199 µg/cm², or $2.0\times10^{15}$ SiO$_2$ units per cm². If an analysis reports silicon instead of silica, its concentration must first be multiplied by 2.139.

For small independent errors, $\ln M_0=\ln c_0+\ln V_0$ and $\ln h_0$ contains $-2\ln D$. Adding variances gives
$$\left(\frac{\delta M_0}{M_0}\right)^2=\left(\frac{\delta c_0}{c_0}\right)^2+\left(\frac{\delta V_0}{V_0}\right)^2,\qquad
\left(\frac{\delta h_0}{h_0}\right)^2=\left(\frac{\delta M_0}{M_0}\right)^2+\left(\frac{2\,\delta D}{D}\right)^2 .$$
Errors of 10, 10 and 5 % in $c_0$, $V_0$ and $D$ give 14 % in the mass and 17 % in the thickness, at fixed $\rho_b$.

## Mean thickness and a ring

The mean thickness is no bound on the local height. Suppose all silica lies in a rim of width $w$ at the edge. Its area is
$$\pi\left[\left(\tfrac D2\right)^2-\left(\tfrac D2-w\right)^2\right]=\pi w(D-w),$$
so its mean height is $h_r=M_0/[\rho_b\pi w(D-w)]$.

For a parabolic ridge of peak $H$, centred at $r_m=(D-w)/2$, set $r=r_m+\xi$. The volume is
$$\int_{-w/2}^{w/2}2\pi(r_m+\xi)H\left(1-\frac{4\xi^2}{w^2}\right)d\xi=2\pi r_m\,\frac{2wH}{3}=\frac23H\,\pi w(D-w).$$
The term linear in $\xi$ drops out by symmetry. Equating this to $h_r\pi w(D-w)$ gives $H=\tfrac32h_r$. For an assumed width of 5 µm, $h_r=5.5$ nm and $H=8.3$ nm, over six times the mean thickness of the same mark.

## How the drop dries

The correction needs the wetted area as a function of time. Take a hydrophobic wafer with contact angle 90°, so that the drop is a hemisphere of radius $R$, with $V_0=2\pi R_0^3/3$. It recedes to $R_1=D/2$, where its edge pins, and then dries flat. The air is still and the temperature uniform.

Let $\Delta\rho$ be the vapour density at the drop surface minus that far away, and $D_v$ the vapour diffusivity. The steady excess vapour density is $\Delta\rho\,R/r$. It has no flux through the wafer plane, as an impermeable wafer requires. The flux at the surface is $D_v\Delta\rho/R$, and over the area $2\pi R^2$ the mass loss rate is $2\pi RD_v\Delta\rho$. With liquid density $\rho_w$,
$$\rho_w\frac{d}{dt}\left(\frac{2\pi R^3}{3}\right)=2\pi\rho_wR^2\dot R=-2\pi RD_v\Delta\rho .$$
Dividing by $2\pi\rho_wR$,
$$R\dot R=-\kappa,\qquad \kappa=\frac{D_v\Delta\rho}{\rho_w},\qquad R^2=R_0^2-2\kappa t .$$
The receding stage lasts $(R_0^2-R_1^2)/(2\kappa)$.

**The pinned stage.** The cap now has fixed contact radius $R_1$ and lies between the hemisphere and the flat disc on the same base. Of two nested evaporating bodies, the larger has the greater excess vapour density everywhere outside it: on its surface it holds the maximum value $\Delta\rho$, both fields vanish far away, and the maximum principle carries the ordering between. The far field is proportional to the total rate, so the larger body evaporates faster.

For the disc, try a source per area $a/\sqrt{R_1^2-r^2}$ in free space, counting emission from both faces. A point source $q$ produces the density $q/(4\pi D_vd)$ at distance $d$. In polar coordinates about any point of the disc, the area element contains a factor $d$ that cancels $1/d$. Along a chord of half-length $b$, with $\eta$ measured from its midpoint, $R_1^2-r^2=b^2-\eta^2$, and
$$\int_{-b}^{b}\frac{d\eta}{\sqrt{b^2-\eta^2}}=\pi .$$
Chord directions cover an angle $\pi$, so the double integral is $\pi^2$ at every point. The density on the disc is thus uniform, as required:
$$\Delta\rho=\frac{a\pi^2}{4\pi D_v}\quad\Rightarrow\quad a=\frac{4D_v\Delta\rho}{\pi}.$$
The total source is $a\int_0^{R_1}2\pi r\,dr/\sqrt{R_1^2-r^2}=2\pi R_1a=8R_1D_v\Delta\rho$. One face gives half, $4R_1D_v\Delta\rho$.

The pinned rate lies between this and $2\pi R_1D_v\Delta\rho$. Dividing the liquid mass $\rho_w2\pi R_1^3/3$ by the two rates,
$$\frac{R_1^2}{3\kappa}<t_p<\frac{\pi R_1^2}{6\kappa}.$$

**Example.** The initial contact radius is $R_0=362.8$ µm. Rough room-temperature values are $D_v=0.25$ cm²/s and a saturated vapour density of 23 g/m³. At 50 % humidity they give $\kappa=2.875\times10^{-6}$ cm²/s. Then
$$\frac{R_0^2-R_1^2}{2\kappa}=\frac{(0.03628)^2-(0.0040)^2}{2\times2.875\times10^{-6}}\ \text{s}=226\ \text{s}.$$
The pinned stage lies between 1.9 and 2.9 s. Integration with the full angle-dependent diffusion rate gives 2.3 s, inside the bounds.

## First correction: uptake from the surface

Let the wetted surface release silica at a constant rate $u$, expressed as thickness of dense silica per time. In the balance, the wafer now contributes $+\rho_su$ per wetted area. Hence
$$M=c_0V_0+\rho_suS,\qquad S=\int\pi R^2\,dt .$$
In the receding stage $dt=-R\,dR/\kappa$, so
$$\int\pi R^2dt=\frac{\pi}{\kappa}\int_{R_1}^{R_0}R^3dR=\frac{\pi(R_0^4-R_1^4)}{4\kappa}.$$
The pinned stage adds $\pi R_1^2t_p$. Write $\delta=R_1/R_0$ and $t_p=\beta R_1^2/\kappa$, where $1/3<\beta<\pi/6$. Then
$$S=\frac{\pi R_0^4}{4\kappa}\left[1+(4\beta-1)\delta^4\right].$$
The mark size first appears at fourth order in $\delta$. Here $\delta=40/362.8=0.11$, and the bracket differs from one by less than $2\times10^{-4}$. The exposure is set almost wholly by the large drop, not by the small mark it leaves.

Dividing the leading uptake by $c_0V_0=2\pi c_0R_0^3/3$,
$$\boxed{M\simeq c_0V_0(1+\epsilon),\qquad \epsilon=\frac{3\rho_suR_0}{8c_0\kappa}}$$
At fixed $u$, $c_0$ and $\kappa$, $\epsilon$ grows as $V_0^{1/3}$: a larger drop has less wetted area per volume, but it dries more slowly, and the second effect wins. Dry air raises $\kappa$ and lowers $\epsilon$.

**Example.** The exposure is $S=0.4733$ cm² s. For a trial uptake of 0.001 nm/min, which is $1.67\times10^{-12}$ cm/s,
$$\rho_suS=2.20\times1.67\times10^{-12}\times0.4733\ \text{g}=1.74\ \text{pg}.$$
Thus $\epsilon=0.174$ and the silica mass rises from 10 to 11.7 pg. At the same diameter and porosity the mean thickness rises from 1.29 to 1.5 nm.

The uptake that doubles the residue is
$$u_*=\frac{c_0V_0}{\rho_sS}\simeq\frac{8c_0\kappa}{3\rho_sR_0}=0.0058\ \text{nm/min}.$$
Since $\epsilon=u/u_*$, neglecting uptake costs less than 10 % of the rinse-borne mass if $u<0.1u_*$, about 0.0006 nm/min for this drop. This is the criterion for the opening decision, here for a contact angle of 90°. A flatter drop wets more area: at a constant angle of 40° and the same volume, $\epsilon$ is about twice as large and the permitted $u$ about half.

**When the rate is not constant.** Dissolution slows as the liquid approaches the silica solubility $c_{\rm sat}$. Assume the rate law $u(1-c/c_{\rm sat})$ and use the leading concentration $c=c_0(R_0/R)^3$. In the receding stage the exposure is reduced by
$$\int\frac{c}{c_{\rm sat}}\pi R^2dt=\frac{\pi c_0R_0^3}{c_{\rm sat}\kappa}\int_{R_1}^{R_0}dR=\frac{\pi c_0R_0^3(R_0-R_1)}{c_{\rm sat}\kappa}.$$
Relative to $\pi R_0^4/(4\kappa)$ this is $4(c_0/c_{\rm sat})(1-\delta)$. With a rough solubility of 120 mg/L it is $4\times(0.1/120)\times0.89=0.003$. Within this rate law, a constant $u$ is adequate here, because most of the exposure occurs while the drop is dilute.

## The opposite limit

For $\epsilon\gg1$ the water analysis no longer fixes the residue. While the liquid stays far below saturation during most of the exposure,
$$M\simeq\rho_suS\simeq\frac{\pi\rho_suR_0^4}{4\kappa}\propto V_0^{4/3},$$
at fixed $u$ and $\kappa$. The mass is then independent of $c_0$. Purifying the water removes a small term, whereas shortening the drying time or reducing the drop size acts on the large one. The two limits also differ in their volume scaling, $V_0$ against $V_0^{4/3}$, which offers a way to tell them apart on one surface at fixed air conditions.

## What the diameter can tell

Although $D$ does not fix the mass, it shows how concentrated the drop was when its edge stopped. To leading order in uptake, the mean concentration at pinning is
$$c_1=c_0\left(\frac{R_0}{R_1}\right)^3 .$$
Setting this equal to $c_{\rm sat}$ gives the diameter at which a freely receding drop would saturate:
$$D_{\rm sat}=2R_0\left(\frac{c_0}{c_{\rm sat}}\right)^{1/3}.$$

In the example the volume has shrunk by a factor 746, to 134 pL, at pinning. (The numerical output prints this volume with a superfluous "x 1000" in its unit; the value is 134 pL.) The concentration is 74.6 mg/L, below the solubility, and $D_{\rm sat}=68$ µm is smaller than the 80 µm mark. Within the 90° model, bulk silica saturation did not pin the edge, provided uptake is small. Uptake raises the concentration at pinning by the factor $1+\epsilon$: the trial rate gives about 88 mg/L, and the solubility is reached at $\epsilon\approx0.6$, or $u\approx0.0035$ nm/min, which is below $u_*$. The contact angle matters here: a cap of angle 70° on the same base holds less liquid, and its mean concentration would be about 122 mg/L, at the rough solubility, even without uptake. With the 11.7 pg of the uptake example the solubility is reached already near 77°. The angle at pinning must therefore be known before saturation is ruled out on a real wafer. Roughness or another solute might also have pinned the edge; the silica balance cannot decide between these causes.

**Correction for imperfect mixing.** Evaporation concentrates silica at the free surface, which might saturate before the bulk. For the receding hemisphere the evaporation flux is uniform, so the liquid can remain at rest while its surface moves inward. Assume that it does, with no flow driven by differences in temperature or surface tension. Silica then spreads by diffusion alone. No silica crosses the surface, so at $r=R$
$$-D_s\frac{\partial c}{\partial r}-c\dot R=0\quad\Rightarrow\quad\frac{\partial c}{\partial r}=\frac{\mathrm{Pe}}{R}c,\qquad \mathrm{Pe}=\frac{\kappa}{D_s},$$
where $\dot R=-\kappa/R$ was used. Try $c=R^{-3}f(x)$ with $x=r/R$. Then
$$\frac{\partial c}{\partial t}=-\dot RR^{-4}(3f+xf')=\kappa R^{-5}(3f+xf'),\qquad
D_s\nabla^2c=D_sR^{-5}x^{-2}(x^2f')' .$$
Equating them and multiplying by $x^2R^5/D_s$ gives $\mathrm{Pe}\,(x^3f)'=(x^2f')'$. Integration from the centre, where both brackets vanish, yields $f'=\mathrm{Pe}\,xf$. This also satisfies the surface condition, and
$$c\propto R^{-3}\exp\left(\frac{\mathrm{Pe}\,r^2}{2R^2}\right).$$
For small Pe the surface factor is $1+\mathrm{Pe}/2$. The volume mean of $x^2$ is $3\int_0^1x^4dx=3/5$, so the mean factor is $1+3\,\mathrm{Pe}/10$. Their ratio is
$$\frac{c_{\rm surface}}{c_{\rm mean}}=1+\frac{\mathrm{Pe}}5+O(\mathrm{Pe}^2).$$
Surface saturation therefore begins at the slightly larger diameter $D_{\rm sat}(1+\mathrm{Pe}/15)$.

With a rough $D_s=10^{-5}$ cm²/s, $\mathrm{Pe}=0.287$. The first-order ratio is 1.057 and the full profile gives 1.058. The surface concentration at pinning is 79 mg/L, still below 120 mg/L, and surface saturation would begin near 70 µm. For the 90° drop the conclusion about pinning survives, though its margin depends on the rough solubility, on the contact angle and on uptake: these figures are for an inert surface, and the trial uptake would raise 79 mg/L to roughly 93 mg/L.

The similarity profile does not start from uniform concentration, so its approach was tested. The diffusion equation was solved from a uniform start down to $R_1$, by a method without built-in conservation. The relative mass error was $4.6\times10^{-10}$, and $2.3\times10^{-10}$ at $\mathrm{Pe}=2$; in both cases the surface-to-mean ratio agreed with the profile to within $10^{-3}$.

## Other neglected effects

Gravity is measured against surface tension $\gamma$ by $\rho_wgR_0^2/\gamma=0.018$, so the small drop is nearly spherical. The vapour field adjusts in about $R_0^2/D_v=5$ ms, far less than the drying time, which supports the steady vapour solution.

Evaporation cools the surface. With latent heat $L$ per mass, the heat flux is $LD_v\Delta\rho/R$. Conduction through water of conductivity $k_w$ over a distance $R$ needs a temperature difference of order
$$\Delta T\sim\frac{LD_v\Delta\rho}{k_w}=1.2\ \text{K}.$$
The radius cancels. Cooling lowers the saturated vapour density and so the driving difference $\Delta\rho$; if the whole surface were colder by this 1.2 K, the evaporation rate would fall by about 13 %. Since $\epsilon\propto1/\kappa$, the example's 17 % uptake correction would then become about 20 %. These figures show only the size of the effect, because the temperature field in the drop has not been solved. The cooling is also uneven: on a well-conducting wafer the edge stays warm and the apex is coldest, so the evaporation flux is no longer uniform. A difference of 1.2 K corresponds to a Marangoni number of about 500 at $R_0$, so a clean drop need not stay at rest, and the concentration profile above describes only an isothermal, quiescent drop. The leading mass $c_0V_0$ is unchanged.

## Beside a real rinse

The example describes a stray drop left in still air after a final water rinse. Its 100 µg/L is far above good ultrapure water, which roughly contains 1 µg/L of silica or less; it is a chosen value for contaminated water. Carry-over from polishing can also contain silica particles, which an analysis of dissolved silica misses. Their mass must be added to $c_0V_0$, and the diffusion and saturation estimates above do not apply to them. At 1 µg/L, with drop, mark and air unchanged, the rinse-borne mass would be 0.1 pg and $u_*$ would fall a hundredfold. The same trial uptake of 0.001 nm/min would still add about 1.7 pg, some 17 times the rinse-borne silica. The cleaner the water, the smaller the uptake that breaks the inert-surface assumption. Whether it breaks depends on the surface: amorphous silica dissolves in neutral water at room temperature at only roughly $10^{-6}$ nm/min, which gives $\epsilon\approx0.02$ even at 1 µg/L. Bare silicon can break it, since water containing oxygen can oxidize silicon and dissolve the oxide. The trial uptake is not a measured rate for such a wafer; a measured $u$ must be inserted. Spin drying also breaks the model. Shed liquid carries silica away, but the liquid that stays is spread into a film with more wetted area per volume, so its uptake needs a separate estimate.

For an estimate from concentration, volume and diameter alone, $c_0V_0$ is thus the rinse-borne silica. It may be taken as the whole silica residue when losses are negligible and $u\ll u_*$ for the actual drop and air.

## Values computed for the example and the checks

```
silica concentration c0 = 100 ug/L as SiO2
drop volume V0 = 0.10 uL
watermark diameter D = 80 um
dense silica density = 2.20 g/cm3
deposit porosity = 0.30
deposit density = 1.54 g/cm3
silica mass M = 10.00 pg
SiO2/Si mass ratio = 2.139
mark area = 5027 um2
areal mass = 0.199 ug/cm2
areal number = 1.99e+15 SiO2 units/cm2
mean thickness = 1.29 nm
assumed ring width = 5.0 um
mean ring height = 5.51 nm
peak ring height = 8.27 nm
input errors c0, V0, D = 10, 10, 5 %
error of mass = 14.1 %
error of mean thickness = 17.3 %
initial contact radius R0 = 362.8 um
volume at pinning = 134.041 pL x 1000
concentration factor at pinning = 746
mean concentration at pinning = 74.6 mg/L
silica solubility (rough) = 120 mg/L
saturation diameter = 68.3 um
vapour diffusivity = 0.25 cm2/s
saturated vapour density = 23.0 g/m3
relative humidity = 50 %
kappa = 2.875e-06 cm2/s
receding time = 226.1 s
pinned time, lower bound = 1.86 s
pinned time, upper bound = 2.91 s
pinned time, full cap rate = 2.31 s
wetted area-time S = 0.4733 cm2 s
trial surface uptake = 0.0010 nm/min
silica added by uptake = 1.74 pg
uptake / rinse-borne silica = 17.4 %
uptake that doubles residue = 0.00576 nm/min
dissolved-silica diffusivity = 1.0e-05 cm2/s
solute Peclet number = 0.287
surface/mean concentration = 1.058
surface conc. at pinning = 79.0 mg/L
mass error of solute solution = 4.6e-10
same at Peclet number 2 = 2.3e-10
disc rate / (R Dv drho) = 4.000000
Bond number = 0.0179
evaporative cooling scale = 1.17 K
its effect on drying rate = 13 %
vapour transient time = 5.26 ms
```
